\section*{Why GW energies of gallium d electrons converge slowly with empty states}

\section{Where the empty states enter}

\textbf{Q.} When I add empty bands to a GW calculation for GaN, the Ga 3d level keeps sinking long after the valence levels have settled. Where do empty bands enter at all?

\textbf{A.} They enter the correlation part of the self-energy. I use Hartree atomic units for the derivation, real bound orbitals $\phi_n$ with energies $\varepsilon_n$, closed shells and nonrelativistic electrons. In $G_0W_0$ the screened interaction $W$ comes from the random-phase approximation (RPA), which describes the electrons' response by neutral excitations $s$ with energies $\Omega_s>0$ and transition densities $\rho_s$. Evaluated at $\omega=\varepsilon_n$, the correlation self-energy is
\begin{equation}
\Sigma_n=\sum_s\left[\sum_m^{\rm empty}\frac{|w_{nm}^s|^2}{\varepsilon_n-\varepsilon_m-\Omega_s}
+\sum_m^{\rm occ}\frac{|w_{nm}^s|^2}{\varepsilon_n-\varepsilon_m+\Omega_s}\right],
\label{sigma}
\end{equation}
\begin{equation}
w_{nm}^s=\iint\frac{\phi_n(\mathbf r)\phi_m(\mathbf r)\rho_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.
\end{equation}
For an occupied $n$ and an empty $m$ we have $\varepsilon_m>\varepsilon_n$, so each term of the first sum is negative. Leaving out high states $m$ in $G$ therefore leaves the level too high, and adding them pulls it down. Empty states appear a second time inside $\rho_s$ and $\Omega_s$, because the excitations lift electrons from occupied orbitals $i$ into empty orbitals $p$.

\textbf{Q.} Must I understand the full screening to know what the high states do?

\textbf{A.} No, because screening fades at large momentum transfer $q$. The expansion
\begin{equation}
W-v=v\chi_0v+v\chi_0v\chi_0v+\dots
\end{equation}
has successive terms in the ratio $v\chi_0$, where $v=4\pi/q^2$ and $\chi_0$ is the response of independent electrons. An electron struck with large $q$ gains about $q^2/2$. For local density $\rho$ and imaginary frequency $i\omega$ this gives
\begin{equation}
\chi_0\simeq-\frac{\rho q^2}{\omega^2+q^4/4},\qquad
|v\chi_0|\simeq\frac{4\pi\rho}{\omega^2+q^4/4}\le\frac{16\pi\rho}{q^4}.
\end{equation}
At high energy the first term, $v\chi_0v$, is enough. In it each excitation is a single jump $i\to p$ with $\Omega=\varepsilon_p-\varepsilon_i$, and the two spins of $i$ give a factor 2:
\begin{equation}
\Sigma_n^{\rm empty}\simeq-2\sum_i^{\rm occ}\sum_{m,p}^{\rm empty}
\frac{|(nm|ip)|^2}{\varepsilon_m+\varepsilon_p-\varepsilon_n-\varepsilon_i}.
\label{ring}
\end{equation}
Here $(nm|ip)$ is the Coulomb integral between the products $\phi_n\phi_m$ and $\phi_i\phi_p$.

\section{The contribution of fast states}

\textbf{Q.} What does one fast state contribute?

\textbf{A.} Replace the fast orbitals by plane waves $e^{i\mathbf k\cdot\mathbf r}/\sqrt{\mathcal V}$ for $m$ and $e^{i\mathbf k'\cdot\mathbf r'}/\sqrt{\mathcal V}$ for $p$, in a large volume $\mathcal V$. Introduce
\begin{equation}
\mathbf x=\mathbf r-\mathbf r',\quad \mathbf R=\tfrac12(\mathbf r+\mathbf r'),\quad
\mathbf P=\tfrac12(\mathbf k-\mathbf k'),\quad \mathbf Q=\mathbf k+\mathbf k'.
\end{equation}
Then $\mathbf k\cdot\mathbf r+\mathbf k'\cdot\mathbf r'=\mathbf Q\cdot\mathbf R+\mathbf P\cdot\mathbf x$, the Jacobian is 1, and
\begin{equation}
(nm|ip)=\frac1{\mathcal V}\iint \phi_n(\mathbf R+\tfrac{\mathbf x}2)\,\phi_i(\mathbf R-\tfrac{\mathbf x}2)\,
\frac{e^{i\mathbf P\cdot\mathbf x}}{x}\,e^{i\mathbf Q\cdot\mathbf R}\,d^3x\,d^3R .
\end{equation}
When $P$ is large compared with the momenta in the orbitals, the leading part comes from the singularity at $x=0$. We may then set $\mathbf x=0$ in the smooth orbitals. With $\int e^{i\mathbf P\cdot\mathbf x}x^{-1}d^3x=4\pi/P^2$,
\begin{equation}
(nm|ip)\simeq\frac{4\pi}{\mathcal VP^2}F_i(\mathbf Q),\qquad
F_i(\mathbf Q)=\int\phi_n\phi_i\,e^{i\mathbf Q\cdot\mathbf R}\,d^3R .
\label{amp}
\end{equation}
$F_i$ is appreciable for $Q$ up to the momenta contained in $\phi_n\phi_i$. Since $k$ is much larger, $\mathbf k'\simeq-\mathbf k$: the two electrons fly apart back to back. The process probes both electrons at the same point.

The denominator in \eqref{ring} is, to leading order,
\begin{equation}
\tfrac12(k^2+k'^2)=P^2+\tfrac14Q^2\simeq k^2 .
\end{equation}
At fixed $\mathbf k$, the sum over $\mathbf k'$ is a sum over $\mathbf Q$, and Parseval's theorem gives
\begin{equation}
\sum_{\mathbf k'}|F_i|^2=\mathcal V\int\frac{d^3Q}{(2\pi)^3}|F_i(\mathbf Q)|^2
=\mathcal V\int\phi_n^2\phi_i^2\,d^3r .
\end{equation}

\textbf{Q.} And all states above a cutoff together?

\textbf{A.} Let $E$ be the cutoff on $\varepsilon_m$ and $K=\sqrt{2E}$. The sum over $\mathbf k$ brings another $\mathcal V\int d^3k/(2\pi)^3$, so the volumes cancel. With the density $\rho=2\sum_i\phi_i^2$ and
\begin{equation}
\bar\rho_n=\int\phi_n^2(\mathbf r)\,\rho(\mathbf r)\,d^3r ,
\end{equation}
the missing part is
\begin{align}
\Delta\Sigma_n(E)&\simeq-\bar\rho_n\int_{k>K}\frac{d^3k}{(2\pi)^3}\,\frac{16\pi^2}{k^4}\,\frac1{k^2}\nonumber\\
&=-\bar\rho_n\,\frac{4\pi\cdot16\pi^2}{8\pi^3}\int_K^\infty\frac{dk}{k^4}
=-\frac{8\,\bar\rho_n}{3K^3}.
\label{law}
\end{align}
The density $\rho$ contains the electrons that the calculation allows to polarize; frozen core electrons do not count.

The number of bands below $E$ in a cell of volume $V$, counted as plane waves without spin, is $N=VK^3/(6\pi^2)$. Inserting $K^3=6\pi^2N/V$ gives
\begin{equation}
\Delta\Sigma_n\simeq-\frac{4V\bar\rho_n}{9\pi^2N}.
\label{bands}
\end{equation}

\textbf{Q.} Then the d level and the valence level have the same power law. Why is one slow and the other not?

\textbf{A.} The rate, $E^{-3/2}$ or $1/N$, is indeed common to them. What differs is the prefactor $\bar\rho_n$, the electron density that an electron in orbital $n$ meets on average. If a shell of fixed shape and occupation has size $a$, its density scales as $a^{-3}$, and so does the part of $\bar\rho_n$ that comes from the shell itself. A 3d electron is confined to a small region together with nine others. A valence electron spends most of its time where the density is low.

The second-order terms with an occupied $m$ do not change this. They contain one fast electron $p$, with no fast partner to balance its momentum, so that momentum must already be present in a bound orbital multiplied by a smooth potential. For smooth orbitals this part falls off faster.

\section{A model ion with a d shell and an s shell}

\textbf{Q.} Can you show this without assuming plane waves?

\textbf{A.} Take a spherical model ion with ten d electrons at $-28$ eV and two valence s electrons at $-11$ eV. The separation of 17 eV is roughly that between the Ga 3d levels and the valence-band top in GaN. In Hartree units the potential is
\begin{equation}
v_l(r)=-\frac{2+B_l\,e^{-r/\lambda}}{r},\qquad \lambda=0.038\ \text{nm}.
\end{equation}
Fitting the two levels gives $B_l=12.06$ for $l\ge2$ and $B_l=-11.56$ for $l<2$. The second value is a repulsive pseudopotential that stands for the inner s and p shells.

I solved the radial Schr\"odinger equation on a polynomial grid in a sphere of radius 0.4 nm, kept the empty states up to 12\,800 eV, and diagonalized the RPA problem for each multipole up to 70. The first sum in \eqref{sigma} was then carried out state by state. The mean radii are 0.062 nm (d) and 0.184 nm (s), and the density overlaps are
\begin{equation}
\bar\rho_d=4242\ \text{nm}^{-3},\qquad \bar\rho_s=131.5\ \text{nm}^{-3},
\end{equation}
a ratio of 32. More than 99\% of $\bar\rho_d$ comes from the d shell itself. The contributions by energy window of $m$, in eV, are:

\begin{center}
\begin{tabular}{lrrr}
Window (eV) & d & s & d: RPA/2nd order\\
0--200 & $-3.288$ & $-2.289$ & 0.60\\
200--400 & $-0.508$ & $-0.0127$ & 0.81\\
400--800 & $-0.202$ & $-0.0047$ & 0.92\\
800--1600 & $-0.074$ & $-0.0019$ & 0.98\\
1600--3200 & $-0.024$ & $-0.0007$ & 0.996\\
3200--6400 & $-0.009$ & $-0.0003$ & 0.999
\end{tabular}
\end{center}

Below 200 eV the two levels receive contributions of similar size. Above that they part: between 200 and 400 eV the d level still gains half an electronvolt, the s level about a hundredth. The last column compares the full RPA with \eqref{ring}. Screening removes 40\% of the second-order d contribution in the lowest window and less than 1\% above 1600 eV.

\textbf{Q.} How well does \eqref{law} predict these numbers?

\textbf{A.} In ordinary units it reads $\Delta\Sigma_n=-\frac83E_h\bar\rho_n/K^3$, with $E_h=27.21$ eV. At $E=1600$ eV, $K=204.9$ nm$^{-1}$, and for the d level
\begin{equation}
\Delta\Sigma_d=-\frac83\,(27.21\ \text{eV})\,\frac{4242}{(204.9)^3}=-0.036\ \text{eV}.
\end{equation}
The explicit sum from 1600 to 6400 eV, completed by the law above 6400 eV, gives $-0.038$ eV. Window by window, the ratio of explicit sum to law is 1.14, 1.05 and 1.06 for d in the last three windows, and 0.92, 0.94 and 0.97 for s. The last s value is limited by the multipole cutoff, because the s shell is large; it rises to 0.98 with multipoles up to 100.

The s ratio moves steadily towards 1. The d ratio does not between the last two windows, because the sphere has discrete levels and a few of them falling on one side or the other of a window edge change the ratio by several percent. Averaged over six sphere radii from 0.400 to 0.415 nm, the second-order ratios for the d shell are 1.14, 1.08 and 1.05, which do fall steadily towards 1.

\textbf{Q.} Does the s level converge quickly because it avoids the d shell?

\textbf{A.} It avoids most of it, but what remains still matters. By density overlap, 77\% of $\bar\rho_s$ comes from d electrons. In the explicit second-order sum between 3200 and 6400 eV, excitations out of the d shell supply 78\% of the s contribution. Even the small tail of the valence level is thus mainly due to the d shell. This supports the reading of \eqref{law}: what counts is the density met by the electron, whichever shell supplies it.

\section{Limits of the law}

\textbf{Q.} How high must the cutoff be before I may trust the law?

\textbf{A.} There are two conditions. Screening must have faded, and $E$ must be large compared with the local kinetic energies of the bound electrons. To see the second, put the fast electrons in a region of potential $v$. Their local momentum obeys $k^2/2=E-v$, so the lower limit of the integral rises to $\sqrt{2(E-v)}$ where $v<0$, which shrinks the tail. The denominator becomes
\begin{equation}
(k^2+2v)-\varepsilon_n-\varepsilon_i=k^2-(\varepsilon_n-v)-(\varepsilon_i-v),
\end{equation}
which is smaller than $k^2$ where the bound electrons have positive local kinetic energy, and this enlarges the tail. These corrections have relative order $|v|/E$ and opposite signs. They are not the only ones: the variation of the bound orbitals over a distance $1/P$, neglected in \eqref{amp}, enters at the same order, so these two alone do not fix the sign of the total. The mean kinetic energy of the model's d orbital is 139 eV, so a cutoff of 200 eV is not in the regime of the derivation.

Agreement at low cutoff can be accidental. From 200 to 400 eV the law gives $-0.52$ eV for d, close to the explicit $-0.51$ eV. Yet the second-order sum, which the law approximates, is $-0.508/0.807=-0.63$ eV. The error of the law relative to second order and the neglect of screening nearly cancel there.

\textbf{Q.} My code uses one band limit for both $G$ and the polarizability. Does that matter?

\textbf{A.} The leading law stays, but the missing part grows. Now both $k$ and $k'$ must lie below $K$. Let $Q_\parallel$ be the component of $\mathbf Q$ along $\mathbf P$. For large $P$ the two momenta are $P\pm Q_\parallel/2$, and a pair is lost when $P+|Q_\parallel|/2>K$. The integral over $P$ then starts at $K-|Q_\parallel|/2$, which multiplies the tail by
\begin{equation}
\left\langle\left(1-\frac{|Q_\parallel|}{2K}\right)^{-3}\right\rangle\simeq1+\frac{3\langle|Q_\parallel|\rangle}{2K},
\end{equation}
where the average is weighted by $\sum_i|F_i|^2$. If $G$ alone is cut, the condition is $P+Q_\parallel/2>K$, and this linear shift averages to zero over directions.

For the d level, the second-order sum with both cut misses 0.472, 0.155 and 0.049 eV at 400, 800 and 1600 eV. With $G$ alone cut, second order misses 0.331, 0.113 and 0.038 eV. The excess falls from 43\% to 37\% to 30\%. For this orbital $\langle|Q_\parallel|\rangle$ is about 46 nm$^{-1}$, and the linear term alone would give 67\%, 48\% and 34\%. The linear estimate is thus too large at these cutoffs and approaches the explicit sums as $K$ grows. The higher powers of the displayed average are positive and cannot explain the difference; it comes from corrections left out there, among them the growth of the $G$-alone tail beyond linear order in $Q/K$. The both-cut sums leave out the terms with occupied $m$; their part with $p$ above 1600 eV is 0.5\% of the d tail given by \eqref{law} at 1600 eV.

\textbf{Q.} Is the whole tail real physics?

\textbf{A.} Not all of it. Consider a single electron with nothing else to polarize. Its correlation energy is zero, but \eqref{law} gives a tail with $\rho=\phi_n^2$, because in GW the electron polarizes its own density. The second-order exchange diagram, which GW omits, repairs this. For equal spins it subtracts a product of two amplitudes with $\mathbf k$ and $\mathbf k'$ interchanged in one of them. The interchange turns $\mathbf P$ into $-\mathbf P$ and leaves $\mathbf Q$ unchanged, so \eqref{amp} keeps its value and the equal-spin part cancels at leading order. For closed shells half of the tail would remain. Converging a GW calculation yields the GW answer, including this excess.

\section{What it means for a GaN calculation}

\textbf{Q.} How many bands would I need?

\textbf{A.} Suppose you accept a missing self-energy of $\delta=0.05$ eV and use a rough volume of 0.023 nm$^3$ per GaN pair. For the model's d level, \eqref{bands} gives
\begin{equation}
N=\frac{4V\bar\rho_dE_h}{9\pi^2\delta}
=\frac{4\times0.023\times4242\times27.21}{9\pi^2\times0.05}\simeq2400
\end{equation}
bands per pair, at a cutoff near 1280 eV. This is for $G$ cut alone. With both cut, the 0.049 eV found at 1600 eV means about $VK^3/(6\pi^2)=0.023\times(204.9)^3/(6\pi^2)\simeq3300$ bands. For the s level the law would give 126 eV, which lies outside its regime. The explicit sum says that 0.020 eV is missing above 200 eV, so 200 eV suffices for that level in this model when $G$ alone is cut.

The change in a quasiparticle energy is the missing self-energy times the renormalization factor $Z_n=(1-\partial\Sigma_n/\partial\omega)^{-1}$, where $\Sigma_n$ is the full correlation self-energy at $\varepsilon_n$.

\textbf{Q.} How close is this ion to real GaN?

\textbf{A.} The level separation and the cell volume are of the right rough size, but the model is not a band calculation. It has no nitrogen, and its s level does not represent the N 2p states at the valence-band top, whose tail depends on their own density. With the orbitals of a free nitrogen atom and filled 2s and 2p shells, $\bar\rho$ for 2p is about 2200 nm$^{-3}$, so the real valence top converges more slowly than the model's s level and its contrast with the d level is well below the model's factor of 32. A large omission for the d level is the polarizable Ga 3s and 3p shells. With an orbital exponent from Slater's rules, their eight electrons add about 6400 nm$^{-3}$ to $\bar\rho_d$, 1.5 times the model's value. If a calculation treats them as active, the leading tail is therefore about 2.5 times larger and the band count rises from 2400 to about 6000 per pair. Those shells are also more compact, so the law sets in at higher energy. If they are frozen, their contribution is absent from the result, however many bands are used. The size of the model's d orbital was not fitted to gallium either. It is too large: in a Hartree--Fock calculation of the free Ga$^+$ ion the mean 3d radius is 0.042 nm, not 0.062 nm, and the d shell's own part of $\bar\rho_d$ is about 16\,000 nm$^{-3}$, nearly four times the model's. With these orbitals the law asks for roughly 9000 bands per pair if 3s and 3p are frozen and 16\,000 if they are active, for the same $\delta$ and with $G$ alone cut. These counts correspond to cutoffs near 3100 and 4600 eV, about nine times the kinetic energies of the 3d and 3p orbitals (roughly 360 and 490 eV), so they are leading-order estimates with corrections of order 10\%. They hold for all-electron orbitals; a pseudopotential that changes the shape of the 3d orbital changes $\bar\rho_d$. With the free-atom values the contrast between Ga 3d and N 2p is about 7 with 3s and 3p frozen and 13 with them active. For all-electron orbitals the model's band counts are therefore too low for real GaN. For the fast electrons relativity is a small correction: 6400 eV is 1.3\% of the electron's rest energy.

\textbf{Q.} Can I avoid thousands of bands?

\textbf{A.} You can extrapolate once the $E^{-3/2}$ regime is reached. For the real Ga 3d orbital, whose kinetic energy is about 2.6 times the model's, this happens at correspondingly higher cutoffs than in the example that follows. If doubling the cutoff from $E$ to $2E$ changes the self-energy by $D$, the law says that $D/(2^{3/2}-1)=D/1.83$ is still missing above $2E$. In the model, with $G$ alone cut, going from 800 to 1600 eV changes the d self-energy by $-0.074$ eV, which predicts a further $-0.041$ eV. The value from the sum and its small completion is $-0.038$ eV, so the extrapolation leaves an error of about 0.003 eV. If one limit cuts both $G$ and the polarizability, the rule is less accurate, because the excess found above decays faster than $E^{-3/2}$: applied to the second-order sums at 800 and 1600 eV, it predicts 0.058 eV where 0.049 eV is missing. Extrapolate each level separately: a common shift taken from the valence level would miss most of the correction to the d level.
